# Transverse Magnetic Focusing and the Specularity of a Boundary: test program

```python
"""
Transverse magnetic focusing in a half-plane with a circular Fermi line.

Results under test (atomic units):
  focusing fields      B_p = 2 p k_F / L
  subtracted heights   D_2/D_1 = q + (1-q) eps,  eps = pi sqrt(w/(2L)),
                       up to terms of order (w/L)^(3/2)
k_F: Fermi wave number; L: injector-collector distance; w: collector width;
q: probability of specular reflection; p: number of arcs to the collector.
D_p is the signal at the finite-width peak minus that at the order-p cutoff.
Diffuse electrons are re-emitted with the cosine law and keep skipping.
Lengths in the numerical work are in angstrom; fields are e B/hbar.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
tesla_per_inverse_area = const.hbar / const.e * 1e20

mass = 0.07
fermi_energy = 0.02
L = 60000.0
w = 600.0
q_true = 0.6
rays = 2_400_000
rng = np.random.default_rng(12345)

k_atomic = np.sqrt(2 * mass * fermi_energy / hartree)
k_fermi = k_atomic / bohr


def focusing_field(p, distance):
    return 2 * p * k_fermi / distance


# Newton's equation with three specular reflections, in atomic units.
def third_landing(theta, field, effective_mass):
    speed = k_atomic / effective_mass
    omega = field / effective_mass

    def motion(t, state):
        x, y, vx, vy = state
        return [vx, vy, omega * vy, -omega * vx]

    def wall(t, state):
        return state[1]

    wall.terminal = True
    wall.direction = -1
    state = np.array([0.0, 0.0, speed * np.sin(theta),
                      speed * np.cos(theta)])
    for _ in range(3):
        path = solve_ivp(motion, (0, 7 / omega), state, method="DOP853",
                         events=wall, rtol=1e-10, atol=1e-12,
                         max_step=0.05 / omega)
        assert len(path.y_events[0]) == 1
        state = path.y_events[0][0].copy()
        state[1] = 0.0
        state[3] = -state[3]
    return state[0]


field_atomic = focusing_field(1, L) * bohr**2
orbit_error = 0.0
for angle, test_mass in ((-0.9, mass), (0.0, mass), (0.6, 3 * mass)):
    traced = third_landing(angle, field_atomic, test_mass)
    formula = 3 * 2 * k_atomic / field_atomic * np.cos(angle)
    orbit_error = max(orbit_error, abs(traced / formula - 1))
assert orbit_error < 1e-6


# Window fraction: angular sum against the integrated landing density.
def window_fraction(reach, low, high):
    return (np.sqrt(max(0.0, 1 - (low / reach)**2))
            - np.sqrt(max(0.0, 1 - (high / reach)**2)))


low_edge, high_edge = L - w / 2, L + w / 2
number_angles = 400_000
angle_step = np.pi / number_angles
angles = -np.pi / 2 + (np.arange(number_angles) + 0.5) * angle_step
window_error = 0.0
for reach in (0.99 * L, L, high_edge, 1.03 * L, 2 * L):
    landing = reach * np.cos(angles)
    inside = (landing >= low_edge) & (landing <= high_edge)
    summed = np.sum(np.cos(angles[inside])) * angle_step / 2
    window_error = max(window_error, abs(
        summed - window_fraction(reach, low_edge, high_edge)))
assert window_error < 1e-4
single_peak = window_fraction(high_edge, low_edge, high_edge)
assert abs(single_peak / np.sqrt(2 * w / L) - 1) < w / L


# Convolutions of landing densities near their outer edge, with X = 1.
nodes, weights = np.polynomial.legendre.leggauss(40)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2


def landing_density(x, arcs):
    return x / (arcs * np.sqrt(arcs**2 - x**2))


def pair_density(a, b, gap):
    phi = unit_nodes * np.pi / 2
    first = a - gap * np.sin(phi)**2
    second = b - gap * np.cos(phi)**2
    jacobian = 2 * gap * np.sin(phi) * np.cos(phi)
    values = landing_density(first, a) * landing_density(second, b)
    return np.sum(unit_weights * values * jacobian) * np.pi / 2


gap = 1e-3
step_11 = pair_density(1, 1, gap)
step_21 = pair_density(2, 1, gap)
assert abs(step_11 / (np.pi / 2) - 1) < 3e-3
assert abs(step_21 / (np.pi / (2 * np.sqrt(2))) - 1) < 3e-3
triple = 0.0
for u, weight in zip(unit_nodes, unit_weights):
    inner = gap * u**2
    triple += (weight * 2 * gap * u * landing_density(1 - inner, 1)
               * pair_density(1, 1, gap - inner))
triple_formula = 2 * np.pi * np.sqrt(gap) / 2**1.5
assert abs(triple / triple_formula - 1) < 5e-3


# Ray tracing along the edge. Cosine emission has uniform |sin(theta)|.
def signal(field, width, q, number, reemit=True):
    diameter = 2 * k_fermi / field
    low, high = L - width / 2, L + width / 2
    chunk = 100_000
    hits = 0
    for _ in range(number // chunk):
        sine = (np.arange(chunk) + rng.random(chunk)) / chunk
        chord = diameter * np.sqrt(1 - sine**2)
        x = np.zeros(chunk)
        while x.size:
            x = x + chord
            hits += np.count_nonzero((x >= low) & (x <= high))
            before = x < low
            x, chord = x[before], chord[before]
            diffuse = rng.random(x.size) >= q
            if reemit:
                new_sine = rng.random(np.count_nonzero(diffuse))
                chord[diffuse] = diameter * np.sqrt(1 - new_sine**2)
            else:
                x, chord = x[~diffuse], chord[~diffuse]
    return hits / (number // chunk * chunk)


def peak_and_cutoff(p, width, q, reemit=True):
    peak = signal(focusing_field(p, L + width / 2), width, q, rays, reemit)
    cutoff = signal(focusing_field(p, L - width / 2), width, q, rays, reemit)
    return peak, cutoff


# The finite-width peak must be the local maximum of the full signal.
offsets = np.array([-0.004, -0.002, 0.0, 0.002, 0.004])
for p in (1, 2, 3):
    center = focusing_field(p, high_edge)
    scan = [signal(center * (1 + d), w, q_true, 500_000) for d in offsets]
    assert offsets[int(np.argmax(scan))] == 0.0

peaks, cutoffs = np.array(
    [peak_and_cutoff(p, w, q_true) for p in (1, 2, 3)]).T
heights = peaks - cutoffs
ratio_21 = heights[1] / heights[0]
ratio_32 = heights[2] / heights[1]
ratio_31 = heights[2] / heights[0]
raw_ratio = peaks[1] / peaks[0]
epsilon = np.pi * np.sqrt(w / (2 * L))
predicted_21 = q_true + (1 - q_true) * epsilon
specular_31 = q_true**2
one_diffuse_31 = 3 / np.sqrt(2) * q_true * (1 - q_true) * epsilon
two_diffuse_31 = np.pi * np.sqrt(3) * (1 - q_true)**2 * w / L
predicted_31 = specular_31 + one_diffuse_31 + two_diffuse_31
q_found = (ratio_21 - epsilon) / (1 - epsilon)
ratio_sigma = np.sqrt((peaks[1] + cutoffs[1]
                       + ratio_21**2 * (peaks[0] + cutoffs[0])) / rays)
ratio_sigma /= heights[0]
q_sigma = ratio_sigma / (1 - epsilon)

# Tolerances cover sampling noise and the neglected higher orders in w/L.
assert abs(heights[0] / single_peak - 1) < 0.01
assert abs(ratio_21 - predicted_21) < 0.015
assert abs(ratio_31 - predicted_31) < 0.02
assert abs(q_found - q_true) < 0.02
assert ratio_21 - q_true > 0.05

# A different specularity must be recovered by the same formula.
q_second = 0.3
second_pairs = [peak_and_cutoff(p, w, q_second) for p in (1, 2)]
second_heights = [a - b for a, b in second_pairs]
second_ratio = second_heights[1] / second_heights[0]
q_second_found = (second_ratio - epsilon) / (1 - epsilon)
assert abs(q_second_found - q_second) < 0.02

# The correction must shrink as the square root of the collector width.
narrow = w / 4
narrow_pairs = [peak_and_cutoff(p, narrow, q_true) for p in (1, 2)]
narrow_heights = [a - b for a, b in narrow_pairs]
narrow_ratio = narrow_heights[1] / narrow_heights[0]
narrow_epsilon = np.pi * np.sqrt(narrow / (2 * L))
narrow_prediction = q_true + (1 - q_true) * narrow_epsilon
assert abs(narrow_ratio - narrow_prediction) < 0.012

# Removing diffuse electrons must remove the excess over q.
lost_pairs = [peak_and_cutoff(p, w, q_true, False) for p in (1, 2)]
lost_heights = [a - b for a, b in lost_pairs]
lost_ratio = lost_heights[1] / lost_heights[0]
assert abs(lost_ratio - q_true) < 0.01

print(f"effective mass / electron mass: {mass:.2f}")
print(f"Fermi energy: {fermi_energy:.3f} eV")
print(f"Fermi wave number: {k_fermi:.5f} 1/angstrom")
print(f"Fermi wavelength: {2 * np.pi / k_fermi:.1f} angstrom")
print(f"injector-collector distance L: {L:.0f} angstrom")
print(f"collector width w: {w:.0f} angstrom")
print(f"w/L: {w / L:.4f} (dimensionless)")
print(f"cyclotron radius at B_1: {L / 2:.0f} angstrom")
for p in (1, 2, 3):
    field = focusing_field(p, L)
    print(f"ideal B_{p}, as eB/hbar: {field:.4e} 1/angstrom^2")
    print(f"ideal B_{p}, converted: {field * tesla_per_inverse_area:.5f} T")
shift = 100 * (L / high_edge - 1)
print(f"finite-width shift of every peak: {shift:.3f} percent")
print(f"largest orbit-test relative error: {orbit_error:.1e}")
print(f"largest window-test error: {window_error:.1e}")
print(f"single-arc peak fraction, full formula: {single_peak:.5f}")
print(f"single-arc peak fraction, sqrt(2w/L): {np.sqrt(2*w/L):.5f}")
print(f"rays per simulated field: {rays}")
print(f"input specularity q: {q_true:.3f}")
for p in (1, 2, 3):
    print(f"peak {p} signal fraction: {peaks[p-1]:.5f}")
    print(f"cutoff {p} signal fraction: {cutoffs[p-1]:.5f}")
    print(f"subtracted height D_{p}: {heights[p-1]:.5f}")
print(f"raw peak ratio 2/1: {raw_ratio:.4f}")
print(f"subtracted ratio D_2/D_1: {ratio_21:.4f}")
print(f"subtracted ratio D_3/D_2: {ratio_32:.4f}")
print(f"diffuse correction epsilon: {epsilon:.4f}")
print(f"predicted D_2/D_1: {predicted_21:.4f}")
print(f"corrected q from D_2/D_1: {q_found:.4f}")
print(f"upper estimate of sampling noise in corrected q: {q_sigma:.4f}")
print(f"simulated D_3/D_1: {ratio_31:.4f}")
print(f"predicted D_3/D_1: {predicted_31:.4f}")
print(f"  specular part: {specular_31:.4f}")
print(f"  one-diffuse part: {one_diffuse_31:.4f}")
print(f"  two-diffuse part: {two_diffuse_31:.4f}")
print(f"second test, input q: {q_second:.3f}")
print(f"second test, D_2/D_1: {second_ratio:.4f}")
print(f"second test, corrected q: {q_second_found:.4f}")
print(f"narrow collector width: {narrow:.0f} angstrom")
print(f"narrow collector, simulated D_2/D_1: {narrow_ratio:.4f}")
print(f"narrow collector, predicted D_2/D_1: {narrow_prediction:.4f}")
print(f"D_2/D_1 with diffuse electrons removed: {lost_ratio:.4f}")
print("no test failed")
```

It prints:

```
effective mass / electron mass: 0.07
Fermi energy: 0.020 eV
Fermi wave number: 0.01917 1/angstrom
Fermi wavelength: 327.8 angstrom
injector-collector distance L: 60000 angstrom
collector width w: 600 angstrom
w/L: 0.0100 (dimensionless)
cyclotron radius at B_1: 30000 angstrom
ideal B_1, as eB/hbar: 6.3897e-07 1/angstrom^2
ideal B_1, converted: 0.04206 T
ideal B_2, as eB/hbar: 1.2779e-06 1/angstrom^2
ideal B_2, converted: 0.08412 T
ideal B_3, as eB/hbar: 1.9169e-06 1/angstrom^2
ideal B_3, converted: 0.12617 T
finite-width shift of every peak: -0.498 percent
largest orbit-test relative error: 6.3e-15
largest window-test error: 3.5e-06
single-arc peak fraction, full formula: 0.14072
single-arc peak fraction, sqrt(2w/L): 0.14142
rays per simulated field: 2400000
input specularity q: 0.600
peak 1 signal fraction: 0.14449
cutoff 1 signal fraction: 0.00401
subtracted height D_1: 0.14048
peak 2 signal fraction: 0.10902
cutoff 2 signal fraction: 0.01255
subtracted height D_2: 0.09647
peak 3 signal fraction: 0.09057
cutoff 3 signal fraction: 0.02403
subtracted height D_3: 0.06653
raw peak ratio 2/1: 0.7545
subtracted ratio D_2/D_1: 0.6868
subtracted ratio D_3/D_2: 0.6896
diffuse correction epsilon: 0.2221
predicted D_2/D_1: 0.6889
corrected q from D_2/D_1: 0.5973
upper estimate of sampling noise in corrected q: 0.0026
simulated D_3/D_1: 0.4736
predicted D_3/D_1: 0.4818
  specular part: 0.3600
  one-diffuse part: 0.1131
  two-diffuse part: 0.0087
second test, input q: 0.300
second test, D_2/D_1: 0.4514
second test, corrected q: 0.2947
narrow collector width: 150 angstrom
narrow collector, simulated D_2/D_1: 0.6435
narrow collector, predicted D_2/D_1: 0.6444
D_2/D_1 with diffuse electrons removed: 0.6001
no test failed
```
